**Saturation times for linear and quadratic adsorption**

For $d\theta/dt=x^n/\tau$, with occupied site fraction $\theta$, free fraction $x=1-\theta$ and inverse initial rate $\tau$, 99 percent saturation takes $\tau\ln100=4.605\,\tau$ for $n=1$ and $99\,\tau$ for $n=2$. The program asserts that the derived times agree with quadrature and with numerical integration of the rate equations. Simulations with randomly chosen sites leave 0.98 and 0.97 percent free at the predicted times, within the asserted statistical tolerance of the expected 1 percent. Further assertions compare the gas flux with an integral over the Maxwell distribution, and the desorption and gas-depletion formulas with numerical integration. For the rough trimethylaluminium example, the linear law gives about 0.12 s and the quadratic law about 1.3 s at equal reaction probability. The linear value ignores steric limits: one-site reaction leaves two methyl groups per site, so 99 percent of 5 sites per nm² would need about 10 methyl groups per nm², while close packing allows only about 7. A real surface therefore can't reach this saturation by one-site reaction. A simulation of immobile neighbouring pairs, checked on a ring against its analytic solution, stops at 90.6 percent coverage on a square lattice. The quadratic result therefore depends on free sites remaining randomly mixed.

## Program and output

```python
"""Irreversible adsorption with rate linear or quadratic in free sites.

Result under test: if d(theta)/dt = x**n / tau, x = 1 - theta, x(0) = 1,
then theta = 0.99 is reached at tau*ln(100) for n = 1 and 99*tau for n = 2.
theta: occupied site fraction; x: free site fraction;
tau: inverse of the initial rate d(theta)/dt; n: free sites per event.
The quadratic law assumes that free sites remain randomly mixed.
Example: rough values for a trimethylaluminium dose on a flat oxide,
ignoring the steric limit set by the remaining methyl groups.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
X_END = 0.01


def time_formula(x, n):
    """Derived time, in units of tau, to reach free fraction x."""
    return np.log(1 / x) if n == 1 else 1 / x - 1


def coverage_formula(t, n):
    """Derived coverage at time t in units of tau."""
    return 1 - np.exp(-t) if n == 1 else t / (1 + t)


def integrated_time(n, depletion=0.0):
    """Integrate the rate equation until x reaches X_END."""
    def rate(t, y):
        return [-y[0]**n / (1 + depletion * y[0]**n)]

    def reached(t, y):
        return y[0] - X_END
    reached.terminal = True
    run = solve_ivp(rate, (0, 300), [1.0], method="DOP853",
                    events=reached, rtol=1e-10, atol=1e-13)
    return run.t_events[0][0]


# Kinetic laws: quadrature and numerical integration against formulas
t99 = {}
for n in (1, 2):
    t99[n] = time_formula(X_END, n)
    for x in (0.5, 0.1, 0.01):
        area = quad(lambda u: u**(-n), x, 1, epsabs=1e-11)[0]
        assert abs(area / time_formula(x, n) - 1) < 1e-8
    assert abs(integrated_time(n) / t99[n] - 1) < 1e-6
    sample_times = np.array([0.3, 1.0, 4.0])
    run = solve_ivp(lambda t, y: [(1 - y[0])**n], (0, 4), [0.0],
                    t_eval=sample_times, rtol=1e-10, atol=1e-12)
    assert np.allclose(run.y[0], coverage_formula(sample_times, n),
                       atol=1e-7)


# Microscopic origin: random attempts on individually tracked sites
def simulate_mixed(n, sites=40000):
    """Free fraction after the derived 99 percent time."""
    attempts = int(round(t99[n] * sites / n))
    free = bytearray(b"\x01") * sites
    first = rng.integers(0, sites, attempts)
    if n == 1:
        for i in first.tolist():
            free[i] = 0
    else:
        second = (first + rng.integers(1, sites, attempts)) % sites
        for i, j in zip(first.tolist(), second.tolist()):
            if free[i] and free[j]:
                free[i] = free[j] = 0
    return sum(free) / sites


simulated_free = {n: simulate_mixed(n) for n in (1, 2)}
for n in (1, 2):
    # About 400 free sites remain: statistical scatter is near 5 percent
    assert abs(simulated_free[n] / X_END - 1) < 0.15


# Immobile adsorbates: only neighbouring free pairs can react
def simulate_neighbours(left, right, sites, neighbours):
    """Coverage at t = tau and at jamming for fixed adsorbates."""
    # Each bond has attempt rate 1/(neighbours*tau), so initial rate = 1/tau
    times = rng.exponential(neighbours, len(left))
    order = np.argsort(times)
    early = int(np.count_nonzero(times <= 1.0))
    free = bytearray(b"\x01") * sites
    filled_at_tau = 0
    pairs = zip(left[order].tolist(), right[order].tolist())
    for count, (i, j) in enumerate(pairs):
        if count == early:
            filled_at_tau = sites - sum(free)
        if free[i] and free[j]:
            free[i] = free[j] = 0
    return filled_at_tau / sites, 1 - sum(free) / sites


ring = np.arange(200000)
ring_tau, ring_jam = simulate_neighbours(
    ring, np.roll(ring, -1), ring.size, 2)
assert abs(ring_tau - (1 - np.exp(-2 * (1 - np.exp(-0.5))))) < 0.006
assert abs(ring_jam - (1 - np.exp(-2))) < 0.004
grid = np.arange(400 * 400).reshape(400, 400)
left = np.concatenate([grid.ravel(), grid.ravel()])
right = np.concatenate([np.roll(grid, -1, 0).ravel(),
                        np.roll(grid, -1, 1).ravel()])
square_tau, square_jam = simulate_neighbours(left, right, grid.size, 4)
assert square_jam < 0.99

# Example inputs; all are rough typical values except the molar mass
pressure_torr = 0.1
temperature = 473.0
sites_nm2 = 5.0
sticking = 1e-3
molar_mass = 26.982 + 3 * 12.011 + 9 * 1.008
mass = molar_mass * 1e-3 / const.N_A
pressure = pressure_torr * const.torr
kT = const.k * temperature
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
gas_density = pressure / kT

# Flux from the one-dimensional Maxwell velocity distribution
speed = np.sqrt(kT / mass)
mean_inward = speed * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(gas_density * mean_inward / flux - 1) < 1e-8

flux_nm2 = flux * 1e-18
tau = {n: sites_nm2 / (n * sticking * flux_nm2) for n in (1, 2)}
seconds99 = {n: t99[n] * tau[n] for n in (1, 2)}

# Desorption: loss rate k_d * theta**n
barrier_ev = 1.8
prefactor = 1e13
kT_ev = kT / const.e
k_des = prefactor * np.exp(-barrier_ev / kT_ev)


def residual_free(loss_times_tau, n):
    ratio = loss_times_tau**(1 / n)
    return ratio / (1 + ratio)


for n in (1, 2):
    loss = 0.04
    run = solve_ivp(lambda t, y: [(1 - y[0])**n - loss * y[0]**n],
                    (0, 100), [0.0], rtol=1e-10, atol=1e-12)
    assert abs(1 - run.y[0, -1] - residual_free(loss, n)) < 1e-7
residual = {n: residual_free(k_des * tau[n], n) for n in (1, 2)}
critical_barrier = {}
for n in (1, 2):
    critical_rate = (X_END / (1 - X_END))**n / tau[n]
    critical_barrier[n] = kT_ev * np.log(prefactor / critical_rate)
    rate_back = prefactor * np.exp(-critical_barrier[n] / kT_ev)
    assert abs(residual_free(rate_back * tau[n], n) - X_END) < 1e-10
    assert residual[n] < X_END

# Gas depletion across a stagnant layer
# The rough diffusivity assumes a carrier gas such as N2 near 1 Torr total
layer_cm = 1.0
diffusivity_cm2s = 150.0
layer = layer_cm * 1e-2
diffusivity = diffusivity_cm2s * 1e-4
depletion = sticking * flux / gas_density * layer / diffusivity
diffusion_time = layer**2 / diffusivity
delay = {}
for n in (1, 2):
    delay[n] = (1 - X_END) * depletion
    numerical = integrated_time(n, depletion) - integrated_time(n)
    assert abs(numerical - delay[n]) < 1e-4

print("KINETIC LAWS (1 = linear, 2 = quadratic)")
for n in (1, 2):
    half = time_formula(0.5, n)
    t90 = time_formula(0.1, n)
    print(f"law {n}: time to 50%: {half:.4f} tau")
    print(f"law {n}: time to 90%: {t90:.4f} tau")
    print(f"law {n}: time to 99%: {t99[n]:.4f} tau")
    print(f"law {n}: time from 90% to 99%: {t99[n] - t90:.4f} tau")
    print(f"law {n}: 99% time / 50% time: {t99[n] / half:.3f}")
    print(f"law {n}: simulated free sites at 99% time: "
          f"{100 * simulated_free[n]:.2f} %")
print(f"ratio of 99% times at equal initial rate: {t99[2] / t99[1]:.2f}")
print(f"quadratic coverage at linear 99% time, equal tau: "
      f"{100 * coverage_formula(t99[1], 2):.1f} %")
print("EXAMPLE INPUTS")
print(f"pressure: {pressure_torr:.2f} Torr")
print(f"temperature: {temperature:.0f} K")
print(f"molar mass: {molar_mass:.3f} g/mol")
print(f"site density: {sites_nm2:.1f} per nm2")
print(f"initial reaction probability: {sticking:.4f}")
print("EXAMPLE RESULTS")
print(f"impingement flux: {flux_nm2:.4e} per nm2 per s")
for n in (1, 2):
    print(f"law {n}: tau: {tau[n]:.5f} s")
    print(f"law {n}: time to 99%: {seconds99[n]:.4f} s")
print(f"ratio of 99% times at equal reaction probability: "
      f"{seconds99[2] / seconds99[1]:.2f}")
print("NEGLECTED EFFECTS")
print(f"fixed neighbour pairs, coverage at tau: {100 * square_tau:.1f} %")
print(f"fixed neighbour pairs, final coverage: {100 * square_jam:.1f} %")
print(f"desorption barrier: {barrier_ev:.1f} eV")
print(f"desorption prefactor: {prefactor:.1e} per s")
print(f"desorption rate constant: {k_des:.2e} per s")
for n in (1, 2):
    print(f"law {n}: steady free fraction: {100 * residual[n]:.2e} %")
    print(f"law {n}: barrier for 1% free: {critical_barrier[n]:.3f} eV")
print(f"stagnant layer: {layer_cm:.1f} cm")
print(f"gas diffusivity: {diffusivity_cm2s:.0f} cm2/s")
print(f"layer diffusion time: {diffusion_time:.5f} s")
print(f"depletion number B: {depletion:.4f}")
for n in (1, 2):
    print(f"law {n}: depletion delay: {delay[n]:.4f} tau")
    print(f"law {n}: relative delay: {100 * delay[n] / t99[n]:.3f} %")
print("all tests passed")
```

Output:

```
KINETIC LAWS (1 = linear, 2 = quadratic)
law 1: time to 50%: 0.6931 tau
law 1: time to 90%: 2.3026 tau
law 1: time to 99%: 4.6052 tau
law 1: time from 90% to 99%: 2.3026 tau
law 1: 99% time / 50% time: 6.644
law 1: simulated free sites at 99% time: 0.98 %
law 2: time to 50%: 1.0000 tau
law 2: time to 90%: 9.0000 tau
law 2: time to 99%: 99.0000 tau
law 2: time from 90% to 99%: 90.0000 tau
law 2: 99% time / 50% time: 99.000
law 2: simulated free sites at 99% time: 0.97 %
ratio of 99% times at equal initial rate: 21.50
quadratic coverage at linear 99% time, equal tau: 82.2 %
EXAMPLE INPUTS
pressure: 0.10 Torr
temperature: 473 K
molar mass: 72.087 g/mol
site density: 5.0 per nm2
initial reaction probability: 0.0010
EXAMPLE RESULTS
impingement flux: 1.9023e+05 per nm2 per s
law 1: tau: 0.02628 s
law 1: time to 99%: 0.1210 s
law 2: tau: 0.01314 s
law 2: time to 99%: 1.3010 s
ratio of 99% times at equal reaction probability: 10.75
NEGLECTED EFFECTS
fixed neighbour pairs, coverage at tau: 52.1 %
fixed neighbour pairs, final coverage: 90.6 %
desorption barrier: 1.8 eV
desorption prefactor: 1.0e+13 per s
desorption rate constant: 6.62e-07 per s
law 1: steady free fraction: 1.74e-06 %
law 1: barrier for 1% free: 1.259 eV
law 2: steady free fraction: 9.33e-03 %
law 2: barrier for 1% free: 1.418 eV
stagnant layer: 1.0 cm
gas diffusivity: 150 cm2/s
layer diffusion time: 0.00667 s
depletion number B: 0.0621
law 1: depletion delay: 0.0615 tau
law 1: relative delay: 1.335 %
law 2: depletion delay: 0.0615 tau
law 2: relative delay: 0.062 %
all tests passed
```
